# Determinant amplitudes for core-level absorption: the order cutoff `nmax` and the search threshold `thr`

## Result

For independent electrons, the amplitude to reach an $(N+1)$-electron final configuration $f$ by absorbing an x-ray photon is one $(N+1)\times(N+1)$ minor of a fixed $M\times(N+1)$ matrix $A$, built from the overlaps between the orbitals with and without the core hole. If $f$ has $n$ electrons (the set $C$) above the $N$-th final level and $n-1$ holes (the set $H$) among the lowest $N$, it is said to be of order $n$, and its amplitude reduces to an $n\times n$ minor,

$$A_f = s\,\det A_{\rm ref}\;\det\zeta[C;\,H\cup\{N+1\}],\qquad \zeta = A_{\rm virt}A_{\rm ref}^{-1},\qquad s=\pm1 .$$

This is the Liang-Prendergast determinant method. The option `nmax` keeps orders $1,\dots,n_{\max}$, and `thr` prunes the configurations visited within those orders.

The total intensity $W_n$ of order $n$ can be had without enumerating anything:

$$W_n=\sum_k |y_k|^2\cos^2\theta_k\;P_k(n-1),$$

where $\theta_k$ are the angles between the initial and final occupied spaces, $y_k$ are components of a dressed transition vector, and $P_k(m)$ is the probability of $m$ successes in independent trials with probabilities $p_j=\sin^2\theta_j$, $j\neq k$. With $W=\sum_n W_n$ and $\bar P=\sum_j p_j$, the fraction $L_n$ of $W$ lost by stopping at order $n$ obeys

$$1-2^{\,n-1}e^{-(\bar P-1)/2}\;\le\;L_n\;\le\;\frac{\bar P^{\,n}}{n!}.$$

For a local core-hole potential, $\bar P$ is bounded independently of system size when a gap separates empty final levels from filled initial ones, so the order expansion converges uniformly in size. In the metallic chain treated below $\bar P$ grows as $(\sin^2\delta/\pi^2)\ln M$, and any fixed `nmax` captures a fraction of the intensity that tends to zero, slowly, as $M\to\infty$.

## Model and conventions

Hartree atomic units are used. The valence electrons of one spin move in a space of $M$ orthonormal orbitals. With the core level filled they see the one-electron Hamiltonian $h_i$, with eigenorbitals $\psi_j$, energies $\varepsilon_j$ in ascending order and creation operators $a_j^\dagger$; the lowest $N$ are filled. With the core level empty they see $h_f$, with eigenorbitals $\phi_i$, energies $\tilde\varepsilon_i$ and operators $b_i^\dagger$. Both sets span the same space, so $\xi_{ij}=\langle\phi_i|\psi_j\rangle$ is a unitary $M\times M$ matrix. There is no interaction among valence electrons beyond what $h_i$ and $h_f$ contain, so every eigenstate is a single determinant whose energy is a sum of orbital energies. This is exact for the lattice model below. With self-consistent orbitals it is an approximation, which omits multiplets and the relaxation of orbitals from one final configuration to another.

The photon moves the core electron into the valence space with matrix elements $w_j=\langle\psi_j|o|{\rm core}\rangle$, so on the valence electrons it acts as $o^\dagger=\sum_j w_j a_j^\dagger$, the creation operator of the unnormalized orbital $|x\rangle=\sum_j w_j|\psi_j\rangle$. Its components in the final basis are $x_i=\langle\phi_i|x\rangle=(\xi w)_i$. The state after absorption is written

$$|\Psi\rangle=a_1^\dagger\cdots a_N^\dagger\,o^\dagger|0\rangle .$$

Moving $o^\dagger$ from the left end to the right end costs $(-1)^N$, and the core operator contributes one more fixed sign; both are common to all final states and are dropped. A configuration is $|f\rangle=b^\dagger_{f_1}\cdots b^\dagger_{f_{N+1}}|0\rangle$ with $f_1<\dots<f_{N+1}$. The spectrum, without the golden-rule prefactor, is $\sum_f|A_f|^2\delta(\omega-E_f)$ with $A_f=\langle f|\Psi\rangle$. Energies are counted from the threshold configuration $\{1,\dots,N+1\}$,

$$E_f=\sum_{c\in C}\tilde\varepsilon_c-\sum_{v\in H}\tilde\varepsilon_v-\tilde\varepsilon_{N+1}\ \ge 0 .$$

Order $n$ contains $\binom{M-N}{n}\binom{N}{n-1}$ configurations. Order 1 holds the added electron alone; each higher order adds one electron-hole pair.

## The amplitude as a minor

Let $c^\dagger(\chi)$ create any orbital $\chi$, so that $\{c(\eta),c^\dagger(\chi)\}=\langle\eta|\chi\rangle$. For arbitrary orbitals, orthonormal or not,

$$\langle0|c(\eta_r)\cdots c(\eta_1)\,c^\dagger(\chi_1)\cdots c^\dagger(\chi_r)|0\rangle=\det[\langle\eta_p|\chi_q\rangle].$$

To see this, anticommute $c(\eta_1)$ to the right until it annihilates the vacuum. Passing $q-1$ operators and contracting with the $q$-th gives $(-1)^{q-1}\langle\eta_1|\chi_q\rangle$ times the same expression with $\eta_1$ and $\chi_q$ removed. That is the expansion of a determinant along its first row, and induction on $r$ completes the proof.

With $\eta_p=\phi_{f_p}$ and $\chi=\psi_1,\dots,\psi_N,x$ this gives

$$A_f=\det A[f,:],\qquad A=\begin{pmatrix}a&x_{\rm o}\\ b&x_{\rm u}\end{pmatrix},$$

where $A[f,:]$ keeps the rows $f_1,\dots,f_{N+1}$, $a$ is the $N\times N$ block $\xi_{iv}$ with $i,v\le N$, $b$ is the $(M-N)\times N$ block $\xi_{cv}$ with $c>N$, and $x_{\rm o}$, $x_{\rm u}$ are the parts of $x$ with $i\le N$ and $i>N$. The last column may equally be written $\sum_{j>N}\xi_{ij}w_j$. The difference, $\sum_{v\le N}\xi_{iv}w_v$, is a linear combination of the first $N$ columns and does not change any determinant. This is the Pauli principle in the initial state. The full form $x_i=\langle\phi_i|o|{\rm core}\rangle$ needs no empty initial orbitals.

## Reduction to small minors

Let $A_{\rm ref}$ be the first $N+1$ rows of $A$, and suppose $\det A_{\rm ref}\ne0$. Define $Z=AA_{\rm ref}^{-1}$. Selecting rows commutes with multiplying from the right, so $A[f,:]=Z[f,:]A_{\rm ref}$ and $A_f=\det A_{\rm ref}\det Z[f,:]$. The first $N+1$ rows of $Z$ form the unit matrix. The rows $N+1,\dots,M$ form $\zeta=A_{\rm virt}A_{\rm ref}^{-1}$, whose first row is $(0,\dots,0,1)$.

Let the holes be $v_1<\dots<v_m$, with $m=n-1$. The upper $N-m$ rows of $Z[f,:]$ are unit rows, with their ones in the columns of the levels that stay filled, in ascending order; the lower $n$ rows are the rows $C$ of $\zeta$. Move column $v_m$ rightward to position $N$, which takes $N-v_m$ exchanges of neighbours. Column $v_{m-1}$ lies to the left and has not moved; carry it to position $N-1$, and in general carry $v_k$ to position $N-m+k$. The remaining columns keep their relative order, so the matrix becomes block triangular, with a unit block of size $N-m$ at upper left, zeros at upper right and $\zeta[C;H\cup\{N+1\}]$ at lower right. Each exchange gives $-1$, hence

$$A_f=s\,\det A_{\rm ref}\,\det\zeta[C;H\cup\{N+1\}],\qquad s=(-1)^{\sum_{k=1}^m(N-m+k-v_k)},$$

with rows and columns of the minor in ascending order. After one factorization of $A_{\rm ref}$, each amplitude costs of order $n^3$ operations in place of $N^3$.

A second reduction uses $a$ as the reference. Suppose $\det a\neq0$ and multiply $A$ from the right by

$$T=\begin{pmatrix}a^{-1}&-a^{-1}x_{\rm o}\\0&1\end{pmatrix},\qquad \det T=\frac1{\det a}.$$

The upper rows give $(aa^{-1},\,-x_{\rm o}+x_{\rm o})=(1,0)$ and the lower rows give $(ba^{-1},\,-ba^{-1}x_{\rm o}+x_{\rm u})$, so

$$B=AT=\begin{pmatrix}1&0\\K&\tilde x\end{pmatrix},\qquad K=ba^{-1},\qquad \tilde x=x_{\rm u}-Kx_{\rm o}.$$

The first $N$ rows are again unit rows, the same column exchanges apply, and

$$A_f=s\,\det a\;\det[K\,|\,\tilde x]\,[C;H\cup\{N+1\}] .$$

For the threshold configuration the minor is the single number $\tilde x_{N+1}$, so $\det A_{\rm ref}=\det a\;\tilde x_{N+1}$. Since $\zeta=A_{\rm virt}T(A_{\rm ref}T)^{-1}$, and $A_{\rm ref}T$ has the rows $(1,0)$ and $(\kappa,\tilde x_{N+1})$ with $\kappa$ the first row of $K$, its inverse has the rows $(1,0)$ and $(-\kappa/\tilde x_{N+1},\,1/\tilde x_{N+1})$, and

$$\zeta_{cv}=K_{cv}-\frac{\tilde x_c K_{N+1,v}}{\tilde x_{N+1}},\qquad \zeta_{c,N+1}=\frac{\tilde x_c}{\tilde x_{N+1}} .$$

The order-1 amplitudes are $\det a\,\tilde x_c$. If $h_f=h_i$, then $a=1$, $K=0$, the amplitude is $w_c$ and all higher orders vanish. The one-electron final-state rule, $|x_c|^2$, follows from dropping both the factor $\det a$ and the term $Kx_{\rm o}$. That term describes absorption into an orbital $v$ that is filled in the final state, with the electron that would have occupied $v$ displaced to $c$.

The program checks all three forms, with signs, against Slater determinants built from Jordan-Wigner operators for a random complex model with $M=7$, $N=3$; the largest amplitude error is $2\times10^{-15}$. It also checks energies and intensities against diagonalization of the many-body Hamiltonians.

### When a reference fails

The $\zeta$ form divides by $\tilde x_{N+1}$ and does not exist when the threshold line is dark, for instance when $\phi_{N+1}$ has a symmetry that $o$ cannot reach. The program tests a mirror-symmetric chain with $M=9$, $N=3$ and the core on the central site, where level 4 is odd: $|\det A_{\rm ref}|=7\times10^{-16}$, zero to rounding, while $|\det a|=0.911$ and $W=0.600$, and the $K$ form reproduces the full determinants at every order. For a nearly dark threshold $\zeta$ is large and its minors arise from cancellations, so the $K$ form is to be preferred there as well.

The $K$ form fails when $\det a=0$, which happens if the core hole changes the number of filled orbitals of some symmetry. The $\zeta$ form may survive in that case. If both determinants vanish while $W>0$, $A$ still has rank $N+1$, so some set of $N+1$ rows has a nonzero determinant and can serve as reference, with orders counted relative to it.

## Recursion and the pruned search

Write $D(C,H)$ for the minor of $\zeta$ (or of $[K|\tilde x]$). Expanding a minor of order $n+1$ along the column of a hole $v$ in position $j$, with $c_r$ the $r$-th element of $C'$,

$$D(C',H')=\sum_{r=1}^{n+1}(-1)^{r+j}\,\zeta_{c_rv}\,D(C'\setminus c_r,\;H'\setminus v).$$

For the highest hole $j=n$. The terms on the right are order-$n$ configurations, the parents. If all products vanished the child would vanish, so every nonzero configuration has a parent with nonzero amplitude and a nonzero link $\zeta_{cv}$. A breadth-first search therefore misses nothing at zero threshold; the recursion and this completeness are both tested on the random model.

The search evaluates all of order 1. From each evaluated configuration of intensity $I=|A_f|^2$ it nominates the child obtained by adding $c$ and $v$ whenever $I|\zeta_{cv}|^2>{\tt thr}$. Each nominated child is evaluated exactly as a small determinant, not by accumulating the surviving terms of the recursion. The intensities found are then exact, their sum cannot exceed $W_n$, and the deficit against the closed form is the exact loss. Lowering `thr` enlarges the nominated set at every order, so the loss cannot rise.

If a child is not nominated although all $n+1$ parents along one hole column were evaluated, each term has $|\zeta_{cv}||A_{\rm parent}|\le\sqrt{\tt thr}$, and the child's intensity is at most $(n+1)^2\,{\tt thr}$. This bounds a single line. It covers every missed line of order 2, since all of order 1 is evaluated, but not a missed line of higher order that has an unevaluated parent in every hole column. Even where it applies, the summed loss is bounded only by this times the number of such lines, so `thr` alone does not control it.

## Exact sums over all configurations

Let $\hat D$ multiply $|f\rangle$ by $\prod_{i\in f}d_i$. Completeness of the $|f\rangle$ gives $\langle\Psi|\hat D|\Psi\rangle=\sum_f|A_f|^2\prod_{i\in f}d_i$. Now expand each creation operator in $|\Psi\rangle$ as $\sum_iA_{iq}b_i^\dagger$. Acting on each product of $b^\dagger$, $\hat D$ attaches $d_i$ to every $b_i^\dagger$, which replaces $A_{iq}$ by $d_iA_{iq}$. So $\hat D|\Psi\rangle$ is a determinant of the columns of $dA$, with $d={\rm diag}(d_i)$, and the overlap formula gives the Cauchy-Binet identity

$$\sum_f|A_f|^2\prod_{i\in f}d_i=\det(A^\dagger d\,A)=|\det a|^2\det(B^\dagger d\,B),$$

where the last step uses $A=BT^{-1}$.

For $d=1$, unitarity of $\xi$ makes $A^\dagger A$ the Gram matrix of $\psi_1,\dots,\psi_N,x$, with blocks $1$, $w_{\rm o}$, $w_{\rm o}^\dagger$ and $\sum_j|w_j|^2$. For a block matrix with invertible $P$ and scalar $S$, subtracting $RP^{-1}$ times the upper rows from the last row gives $\det\begin{pmatrix}P&Q\\R&S\end{pmatrix}=\det P\,(S-RP^{-1}Q)$. Hence

$$W=\sum_j|w_j|^2-\sum_{v\le N}|w_v|^2=\sum_{c>N}|w_c|^2 .$$

The total intensity is fixed by the initial state, whatever the core-hole potential.

For $d_i=e^{-i\tilde\varepsilon_i\tau}$ and $E_{\rm th}=\sum_{i\le N+1}\tilde\varepsilon_i$,

$$G(\tau)=\sum_f|A_f|^2e^{-iE_f\tau}=e^{iE_{\rm th}\tau}\det\!\big(A^\dagger e^{-i\tilde\varepsilon\tau}A\big).$$

The mean energy is $i\,G'(0)/G(0)$, and $(\ln\det X)'={\rm Tr}\,X^{-1}X'$ gives $\bar E={\rm Tr}[(A^\dagger A)^{-1}A^\dagger\tilde\varepsilon A]-E_{\rm th}$. Because $G(-\tau)=G(\tau)^*$ and $\int_{-\infty}^\infty e^{iu\tau-\eta^2\tau^2/2}d\tau=(\sqrt{2\pi}/\eta)e^{-u^2/2\eta^2}$, the spectrum broadened by a Gaussian of standard deviation $\eta$ is

$$\sigma(\omega)=\sum_f\frac{|A_f|^2}{\eta\sqrt{2\pi}}e^{-(\omega-E_f)^2/2\eta^2}=\frac1\pi{\rm Re}\int_0^\infty G(\tau)\,e^{i\omega\tau-\eta^2\tau^2/2}\,d\tau .$$

This contains all orders. Since every line enters with a positive normalized profile, $\sigma-\sigma_{\le n}\ge0$ everywhere, its area is $WL_n$, and its height is at most $WL_n/(\eta\sqrt{2\pi})$.

## Weight of each order

Take $d_i=1$ for $i\le N$ and $d_i=z$ for $i>N$, so that a configuration of order $n$ acquires $z^n$. Then

$$B^\dagger dB=\begin{pmatrix}1+zK^\dagger K& zK^\dagger\tilde x\\ z\tilde x^\dagger K& z\tilde x^\dagger\tilde x\end{pmatrix},$$

and the block formula gives

$$\sum_nz^nW_n=|\det a|^2\det(1+zK^\dagger K)\; z\,\tilde x^\dagger\big[1-zK(1+zK^\dagger K)^{-1}K^\dagger\big]\tilde x .$$

The bracket equals $(1+zKK^\dagger)^{-1}$. Multiply it from the left by $1+zKK^\dagger$ and use $(1+zKK^\dagger)K=K(1+zK^\dagger K)$; the product is $1+zKK^\dagger-zKK^\dagger=1$.

The first $N$ columns of $\xi$ are orthonormal, $a^\dagger a+b^\dagger b=1$, so the singular values of $a$ lie in $(0,1]$ and can be written $\cos\theta_k$, and those of $b$ are $\sin\theta_k$. Further,

$$K^\dagger K=(a^\dagger)^{-1}(1-a^\dagger a)a^{-1}=(aa^\dagger)^{-1}-1,$$

with eigenvalues $1/\cos^2\theta_k-1=\tan^2\theta_k$. Also $|\det a|^2=\prod_k\cos^2\theta_k$. $KK^\dagger$ has the same nonzero eigenvalues as $K^\dagger K$. Let $k$ run over its $M-N$ eigenvectors, the columns of a unitary $U$, with $\theta_k=0$ for the null ones; zero angles contribute factors of one to every product. With $y=U^\dagger\tilde x$,

$$\sum_nz^nW_n=z\sum_k|y_k|^2\,\frac{\prod_j\cos^2\theta_j(1+z\tan^2\theta_j)}{1+z\tan^2\theta_k}=z\sum_k|y_k|^2\cos^2\theta_k\prod_{j\ne k}(1-p_j+zp_j),$$

since $\cos^2\theta(1+z\tan^2\theta)=1-p+zp$ with $p=\sin^2\theta$. The product is the generating function of the number $X$ of successes in independent trials with probabilities $p_j$, $j\ne k$, and the coefficient of $z^n$ is the stated formula. At $z=1$ the weights $\pi_k=|y_k|^2\cos^2\theta_k/W$ sum to one, so the number of pairs follows a mixture of such distributions.

In the singular basis each angle couples one filled direction to one empty direction, and a pair appears in channel $j$ with probability $p_j$. The added electron occupies empty direction $k$ with probability $\pi_k$, and by the Pauli principle channel $k$ can then produce no pair. The cost of all $W_n$ is one singular value decomposition and a recursion over the trials, $P(m)\to P(m)(1-p_j)+P(m-1)p_j$, which adds only positive terms, so small tails are computed without cancellation. The closed form is tested against enumeration at all orders of the random model and at orders 1 to 3 of the worked example.

## Bounds on the truncation error

Stopping at order $n$ loses the cases $X\ge n$. If $X\ge n$, some set of $n$ trials all succeeded, so the probability is at most the sum over $n$-element sets of $\prod p_j$. Each such product appears $n!$ times in the expansion of $(\sum_jp_j)^n$, whose other terms are non-negative. Averaging over $\pi_k$,

$$L_n\le\frac{\bar P^{\,n}}{n!},\qquad \bar P=\sum_j\sin^2\theta_j={\rm Tr}\,b^\dagger b=\sum_{c>N}\sum_{v\le N}|\xi_{cv}|^2 .$$

For the opposite bound, $2^{\,n-1-X}\ge1$ whenever $X\le n-1$, so the probability of that event is at most $2^{n-1}\langle2^{-X}\rangle=2^{n-1}\prod_{j\neq k}(1-p_j/2)$. With $1-u\le e^{-u}$ and $p_k\le1$,

$$1-L_n\le2^{\,n-1}e^{-(\bar P-1)/2}.$$

The same inequality gives $|\det a|^2\le e^{-\bar P}$. The bound on $1-L_n$ says nothing until $\bar P>1+2(n-1)\ln2$; the program tests it on a random unitary $\xi$ with $M=60$, $N=30$, where it lies below $0.1$ for $n=1$ to $4$. Both are bounds; in the example the upper bound on $L_n$ exceeds the true loss by a factor of about 7 at $n=1$ and by about three orders of magnitude or more from $n=2$ on.

## The spectator spin

If the Hamiltonians do not mix spins, electrons of the other spin receive no electron but still feel the core hole. Their amplitudes are $N\times N$ minors of the first $N$ columns of $A$; multiplying by $a^{-1}$ and applying Cauchy-Binet as before gives the weights $S_m$ of $m$ pairs,

$$\sum_mz^mS_m=|\det a|^2\det(1+zK^\dagger K)=\prod_j(1-p_j+zp_j).$$

The amplitude is a product over spins up to a fixed sign and energies add, so the spectra convolve and the generating functions multiply: the weight with $n-1$ pairs in total is $\sum_kW_kS_{n-k}$. The program tests this by enumerating a twelve-orbital problem containing both spins. No channel is blocked in the spectator, so its mean number of pairs is the full $\bar P$, against $\bar P-\sum_k\pi_kp_k$ in the absorbing spin.

The amplitudes are now reduced to small minors, and the weight of each order, the bounds on the truncation loss and the all-order spectrum follow without enumeration. What remains is how $\bar P$ and the losses depend on system size, a worked example, and the choice of `nmax` and `thr`.
